\section*{Recovery voltage of a Debye capacitor after a short circuit}

\section{Problem}

A capacitor is filled with a dielectric whose polarization has a fast part, which follows the voltage at once, and a slow part with a single relaxation time $\tau$. Let $Q$ be the charge on the electrode that is positive during charging, and $V$ the voltage of that electrode relative to the other. The Debye model states
\begin{equation}
Q=C_\infty V+q,\qquad \tau\frac{dq}{dt'}=C_1V-q,\qquad C_1=C_s-C_\infty ,
\label{eq:model}
\end{equation}
where $t'$ is the running time, $C_s$ the static capacitance, $C_\infty<C_s$ the high-frequency capacitance, and $q$ the electrode charge that balances the slow polarization. The time $\tau$ is defined at constant voltage.

The capacitor is held at $V_0$ for a time much longer than $\tau$, shorted for a time $t$, and then left open. The short has negligible resistance, the dielectric does not leak, and the voltmeter draws no current. What voltage does the open capacitor approach, and how quickly?

Take $C_s=100$ nF, $C_\infty=60$ nF, $\tau=20$ s, $V_0=100$ V and $t=10$ s. These are round model parameters, in units natural for a laboratory capacitor; conveniently, $1\ \mathrm{nF}\times1\ \mathrm{V}=1\ \mathrm{nC}$.

\section{First estimate by scaling}

The short removes the fast charge but leaves slow charge of order $C_1V_0=40\times100=4000$ nC. This charge leaks out on the scale $\tau$, so the current is of order $C_1V_0/\tau=4000/20=200$ nA. If that current stayed constant, the short would remove $200\times10=2000$ nC and leave 2000 nC.

After opening, the remaining charge cannot leave the electrodes. Once the dielectric has come to rest, it sits on the full static capacitance, so
\begin{equation}
V_{\rm est}=\frac{C_1V_0}{C_s}\left(1-\frac{t}{\tau}\right)
=\frac{2000\ \mathrm{nC}}{100\ \mathrm{nF}}=20\ \mathrm{V}.
\label{eq:estimate}
\end{equation}
The only time in the model is $\tau$, so the recovery should take roughly 20 s, up to a factor that depends on $C_\infty/C_s$.

\section{Exact solution}

\subsection{What the model describes}

For a voltage proportional to $e^{i\omega t'}$, the second relation in \eqref{eq:model} gives $(1+i\omega\tau)q=C_1V$. Hence $Q/V=C_\infty+C_1/(1+i\omega\tau)$, the Debye form.

The same equations describe a circuit: $C_\infty$ in parallel with a branch made of a resistance $R$ in series with $C_1$. The branch voltage is $V=R\,dq/dt'+q/C_1$. Multiplication by $C_1$ reproduces \eqref{eq:model} with $\tau=RC_1$. Here $R=20\ \mathrm{s}/40\ \mathrm{nF}=0.5\ \mathrm{G}\Omega$.

\subsection{Charging and shorting}

After long charging $dq/dt'=0$, so $q=C_1V_0$ and $Q=C_sV_0=10\,000$ nC.

The short sets $V=0$. The fast charge $C_\infty V_0=6000$ nC leaves at once. The slow charge cannot jump, because \eqref{eq:model} gives it a finite rate of change. With $V=0$ that equation becomes $\tau\,dq/dt'=-q$. Counting $t'$ from the start of the short,
\begin{equation}
q(t')=C_1V_0e^{-t'/\tau},\qquad
-\frac{dq}{dt'}=\frac{C_1V_0}{\tau}e^{-t'/\tau}.
\label{eq:short}
\end{equation}
The second expression is the magnitude of the absorption current. It falls from 200 nA to 121.3 nA in 10 s. The charge retained at the end of the short is
\begin{equation}
Q_0=C_1V_0e^{-t/\tau}=4000\times0.6065=2426\ \mathrm{nC},
\label{eq:Q0}
\end{equation}
so 1574 nC of slow charge has left during the short, in addition to the 6000 nC of fast charge. The electrodes thus carry charge although their voltage is zero: the field of this charge is cancelled by that of the remaining slow polarization.

\subsection{The final voltage}

Opening the circuit fixes the total charge at $Q_0$. Charge can still pass between the two terms of $Q=C_\infty V+q$. In the final state $dq/ds=0$, where $s$ is the time since opening, and \eqref{eq:model} gives $q=C_1V$. Therefore
\begin{equation}
Q_0=C_\infty V+C_1V=C_sV .
\end{equation}
Dividing by $C_s$ and using $C_1/C_s=1-C_\infty/C_s$, we obtain
\begin{equation}
\boxed{V(s\to\infty)=V_0\left(1-\frac{C_\infty}{C_s}\right)e^{-t/\tau}}
\label{eq:limit}
\end{equation}
For the example this is $100\times0.400\times0.6065=24.26$ V. Of the retained charge, $60\times24.26=1456$ nC then belongs to the fast term and $40\times24.26=970$ nC to the slow one, which together make 2426 nC.

\subsection{The approach to it}

During recovery $q=Q_0-C_\infty V$, and hence $dq/ds=-C_\infty\,dV/ds$. Inserting both into \eqref{eq:model} gives
\begin{align}
-\tau C_\infty\frac{dV}{ds}&=C_1V-(Q_0-C_\infty V)=C_sV-Q_0,\\
\frac{dV}{ds}&=\frac{1}{\tau_r}\left(\frac{Q_0}{C_s}-V\right),\qquad
\tau_r=\tau\frac{C_\infty}{C_s}.
\end{align}
At opening $q=Q_0$, so $V(0)=0$: the voltage does not jump. The solution is
\begin{equation}
V(s)=V_0\left(1-\frac{C_\infty}{C_s}\right)e^{-t/\tau}
\left(1-e^{-s/\tau_r}\right).
\label{eq:recovery}
\end{equation}
Here $\tau_r=20\times0.6=12$ s. The voltage is 15.34 V after 12 s and 23.05 V after 36 s.

The recovery is faster than the relaxation at constant voltage because the slow charge approaches a moving target. Its distance from equilibrium is $\delta=q-C_1V$. As $q$ falls, $V$ rises, and both changes reduce $\delta$:
\begin{equation}
\frac{d\delta}{ds}=\frac{dq}{ds}\left(1+\frac{C_1}{C_\infty}\right)
=-\frac{\delta}{\tau}\,\frac{C_s}{C_\infty}=-\frac{\delta}{\tau_r}.
\end{equation}
The initial slope has a direct reading too. The current of 121.3 nA that flowed through the short now charges $C_\infty$, so the voltage starts to rise at $121.3/60=2.02$ V/s.

As a numerical test, the condition of constant electrode charge was solved as an integral equation over the whole voltage history, without using \eqref{eq:recovery}. For shorts of 2, 10 and 40 s the resulting curves agree with \eqref{eq:recovery} to better than 1 mV; selected values are in the numerical output.

\subsection{When the result changes}

\paragraph{Leakage.} Let a resistance $R_L$ connect the terminals, and let $u=q/C_1$ be the voltage on $C_1$. After opening,
\begin{equation}
\frac{dV}{ds}=a(u-V)-gV,\qquad \frac{du}{ds}=-b(u-V),
\label{eq:leak}
\end{equation}
with $a=1/(RC_\infty)$, $b=1/(RC_1)$ and $g=1/(R_LC_\infty)$. Differentiate the first equation, and replace $a\,du/ds$ by $abV-b(au)$ with $au=dV/ds+(a+g)V$. The result is
\begin{equation}
\frac{d^2V}{ds^2}+(a+b+g)\frac{dV}{ds}+bgV=0 .
\end{equation}
A trial solution $e^{-\lambda s}$ requires $\lambda^2-(a+b+g)\lambda+bg=0$, which has two positive roots $\lambda_1<\lambda_2$. The source held $u=V_0$ before the short, and $R_L$ carries no current while $V=0$. The initial values are therefore $V=0$ and $dV/ds=au_0$ with $u_0=V_0e^{-t/\tau}$, so that
\begin{equation}
V(s)=\frac{au_0}{\lambda_2-\lambda_1}
\left(e^{-\lambda_1s}-e^{-\lambda_2s}\right),\qquad
s_{\rm peak}=\frac{\ln(\lambda_2/\lambda_1)}{\lambda_2-\lambda_1}.
\end{equation}
The plateau has become a maximum, and the voltage finally returns to zero. At the maximum, \eqref{eq:leak} gives $a(u-V)=gV>0$, so $u>V$ and the charge $C_\infty V+C_1u$ exceeds $C_sV$. Leakage has already reduced this charge below $Q_0$. Hence the peak lies below $Q_0/C_s$, the limit \eqref{eq:limit}.

For $R_L=100$ G$\Omega$ the leakage time $R_LC_s$ is $10\,000$ s, much longer than $\tau_r$. The peak is 24.05 V at 81 s, about 0.9\% below the ideal limit. After $50\,000$ s only 0.16 V remains. Equation \eqref{eq:limit} is then a good description of the peak, but not of the voltage at very long times.

\paragraph{Resistance of the short.} A short of resistance $r\ll R$ empties $C_\infty$ in a time of order $rC_\infty$, which must be much less than both $t$ and $\tau$. To first order in $r$, three effects raise the final voltage:
\begin{itemize}
\item While $V$ falls as $V_0e^{-t'/(rC_\infty)}$, it feeds the slow charge by $C_1V_0\,rC_\infty/\tau$, a relative gain of $rC_\infty/\tau$.
\item The slow branch then discharges through $R+r$, which adds $rt/(R\tau)$.
\item At opening the voltage is $ru/R$ instead of zero. The extra charge $C_\infty ru/R$, divided by $C_1u$, is again $rC_\infty/\tau$, since $RC_1=\tau$.
\end{itemize}
For $r=1$ k$\Omega$ these are $3\times10^{-6}$, $1\times10^{-6}$ and $3\times10^{-6}$. Their sum agrees with the computed change of $7.0\times10^{-6}$ relative to the ideal limit.

\paragraph{Several relaxation times.} If the slow part consists of terms $q_k$ with capacitances $C_k$ and times $\tau_k$, each obeying its own equation of the form \eqref{eq:model}, and if the charging lasts much longer than the longest $\tau_k$, the short leaves $\sum_kC_kV_0e^{-t/\tau_k}$. (After charging from the relaxed, uncharged state for a finite time $t_c$, each term carries the extra factor $1-e^{-t_c/\tau_k}$.) The final state again has $Q=C_sV$, now with $C_s=C_\infty+\sum_kC_k$. The limit becomes $V_0\sum_k(C_k/C_s)e^{-t/\tau_k}$. An exact single exponential in $t$ therefore requires a single relaxation time, although closely spaced times are hard to tell from one. Real dielectrics usually have a broad spread of relaxation times, so \eqref{eq:limit} is a result for the single-time model and not a general rule for real capacitors.

\section{Comparison of estimate and solution}

The estimate \eqref{eq:estimate} has the correct prefactor $C_1V_0/C_s$, because it used the same conservation of charge. It differs from \eqref{eq:limit} in replacing $e^{-t/\tau}$ by $1-t/\tau$, the first two terms of its expansion.

\begin{center}
\begin{tabular}{ccc}
\hline
$t$ (s) & estimate (V) & solution (V)\\
\hline
2 & 36 & 36.19\\
10 & 20 & 24.26\\
40 & $-40$ & 5.41\\
\hline
\end{tabular}
\end{center}

Relative to the solution, the estimate is low by 0.5\% at 2 s and by 18\% at 10 s. The sign of the error follows from the assumed constant current: the true current decreases, so less charge is lost. At 40 s the estimate removes more charge than was present and gives a meaningless negative voltage. It is useful only for $t\ll\tau$.

In that regime both expressions approach $V_0(1-C_\infty/C_s)=40$ V, not $V_0$. Even a short that is brief compared with $\tau$ empties $C_\infty$, provided that it lasts much longer than $rC_\infty$.

The estimated recovery time of 20 s has the right order, but the solution gives 12 s. The missing factor $C_\infty/C_s=0.6$ comes from the change of voltage during recovery, which the time $\tau$, defined at constant voltage, does not include.

\section*{Table of computed values}
\begin{verbatim}
Static capacitance C_s = 100 nF
High-frequency capacitance C_inf = 60 nF
Slow capacitance C_1 = 40 nF
Relaxation time tau = 20 s
Branch resistance R = 0.500 GOhm
Charging voltage V0 = 100 V
Duration of short t = 10 s
Charge before short C_s V0 = 10000 nC
Charge released at once = 6000 nC
Charge released during short = 1573.9 nC
Charge retained at opening = 2426.1 nC
Absorption current, start of short = 200.0 nA
Absorption current, end of short = 121.3 nA
Factor 1 - C_inf/C_s = 0.400
Factor exp(-t/tau) = 0.6065
Recovery voltage limit, formula = 24.261 V
Recovery time constant tau_r = 12.0 s
V at s = 12 s: integral equation 15.336 V, formula 15.336 V
V at s = 36 s: integral equation 23.053 V, formula 23.053 V
V at s = 180 s: integral equation 24.261 V, formula 24.261 V
Limit for very brief short = 40.0 V
Limit for t = 2 s: integral equation 36.193 V, formula 36.193 V
Limit for t = 10 s: integral equation 24.261 V, formula 24.261 V
Limit for t = 40 s: integral equation 5.413 V, formula 5.413 V
Leakage resistance R_L = 100 GOhm
Leakage time R_L C_s = 10000 s
Leaky capacitor: peak time = 80.8 s
Leaky capacitor: peak voltage = 24.047 V
Leaky capacitor: voltage at 50000 s = 0.164 V
Resistance of real short = 1 kOhm
Relative change of limit by real short = 7.0e-06
\end{verbatim}
